# Nuclear charge radius and the 1s hyperfine splitting of one-electron ions, part 1

(Sections cited here and not found follow in the second part.)

**Q.** A nucleus is much smaller than the orbit of a 1s electron: tens of thousands of times in hydrogen, and still some tens of times in the heaviest one-electron ions. I would expect its size to change the hyperfine splitting by an integer power of the radius $R$, presumably $R^2$ as for a nonrelativistic level shift. Before I accept anything else I want to see what is being computed.

**A.** The model is a one-electron ion with an infinitely heavy nucleus of charge $Ze$, a spherical charge distribution of radius $R$, and a point magnetic dipole $\boldsymbol\mu$ at the centre, treated in first order, without radiative corrections. Take $\hbar=c=m=1$, so lengths are in $\hbar/mc=386.16$ fm, and put $a=Z\alpha$. The Dirac equation $(\boldsymbol\alpha\cdot\mathbf p+\beta+V)\psi=E\psi$ for upper and lower spinors $\varphi,\xi$ reads

$$(E-V+1)\,\xi=\boldsymbol\sigma\cdot\mathbf p\,\varphi,\qquad (E-V-1)\,\varphi=\boldsymbol\sigma\cdot\mathbf p\,\xi .$$

For an $s_{1/2}$ state write $\varphi=g(r)\chi$ and $\xi=-if(r)\,\boldsymbol\sigma\cdot\mathbf n\,\chi$, with $\mathbf n=\mathbf r/r$ and $\chi$ a constant spinor with $\chi^\dagger\chi=1/4\pi$. Since $\boldsymbol\sigma\cdot\mathbf p\,g\chi=-ig'\,\boldsymbol\sigma\cdot\mathbf n\chi$, the first equation gives $g'=(E-V+1)f$. In the second, $\boldsymbol\sigma\cdot\mathbf p\,\xi=-(\boldsymbol\sigma\cdot\nabla)(\boldsymbol\sigma\cdot f\mathbf n)\chi=-(f'+2f/r)\chi$, because the field $f\mathbf n$ has divergence $f'+2f/r$ and no curl. With $G=rg$, $F=rf$ and $\int(G^2+F^2)\,dr=1$,

$$G'=\frac{G}{r}+(E-V+1)F,\qquad F'=-\frac{F}{r}-(E-V-1)G. \tag{1}$$

The electron has charge $-e$, so the dipole adds $H_{\rm hf}=ec\,\boldsymbol\alpha\cdot\mathbf A$ with $\mathbf A=(\mu_0/4\pi)\,\boldsymbol\mu\times\mathbf n/r^2$, and $\boldsymbol\alpha\cdot(\boldsymbol\mu\times\mathbf n)=\boldsymbol\mu\cdot(\mathbf n\times\boldsymbol\alpha)$. Because $\boldsymbol\alpha$ joins upper to lower spinors, $\psi^\dagger(\mathbf n\times\boldsymbol\alpha)_k\psi=-igf\,\chi^\dagger(\mathbf n\times\boldsymbol\sigma)_k(\boldsymbol\sigma\cdot\mathbf n)\chi+\text{h.c.}$ Use $\sigma_j\sigma_l=\delta_{jl}+i\epsilon_{jlm}\sigma_m$. The $\delta_{jl}$ term gives $\mathbf n\times\mathbf n=0$, and $\epsilon_{kij}\epsilon_{jlm}=\delta_{kl}\delta_{im}-\delta_{km}\delta_{il}$ leaves

$$(\mathbf n\times\boldsymbol\sigma)_k(\boldsymbol\sigma\cdot\mathbf n)=i\,(n_k\,\boldsymbol\sigma\cdot\mathbf n-\sigma_k).$$

The factor $(-i)(i)=1$, the Hermitian conjugate doubles the term, and the angular average $\langle n_kn_l\rangle=\delta_{kl}/3$ turns the bracket into $-\tfrac23\sigma_k$. The angular factor is therefore $-\tfrac43$, and within the $j=\tfrac12$ doublet

$$H_{\rm eff}=-\frac43\,\frac{ec\mu_0}{4\pi}\,\mathcal I\;\boldsymbol\mu\cdot\boldsymbol\sigma,\qquad \mathcal I=\int_0^\infty gf\,dr=\int_0^\infty\frac{GF}{r^2}\,dr .$$

Here $\boldsymbol\sigma=2\mathbf j$ on the doublet and $\boldsymbol\mu=\mu\mathbf I/I$. The eigenvalues of $\mathbf I\cdot\mathbf j$ are $I/2$ and $-(I+1)/2$, which differ by $(2I+1)/2$. With $\mu_N=e\hbar/2m_p$, $e^2c\mu_0/4\pi=\alpha\hbar$ and $\mathcal I$ in units of $(mc/\hbar)^2$, the level with total angular momentum $I+\tfrac12$ lies above the other by

$$\Delta E=\frac43\,\alpha a^3\,\frac{m}{m_p}\,\frac{\mu}{\mu_N}\,\frac{2I+1}{2I}\,mc^2\,A,\qquad A=-\frac{\mathcal I}{a^3}. \tag{2}$$

All dependence on the nuclear charge distribution is in $A$, and the weight $r^{-2}$ in $\mathcal I$ is why the answer is not $R^2$.

**Q.** Then give me $A$ for a point charge first.

**A.** With $V=-a/r$ try $G=Cr^\gamma e^{-\lambda r}$ and $F=-sG$. Divide (1) by $G$. The $1/r$ terms give $\gamma=1-as$ and $-s\gamma=s-a$; the constant terms give $\lambda=(E+1)s$ and $s\lambda=1-E$. The first pair yields $s=(1-\gamma)/a=a/(1+\gamma)$, hence $\gamma=\sqrt{1-a^2}$. The second pair yields $s^2=(1-E)/(1+E)$, and $s^2=(1-\gamma)/(1+\gamma)$ then forces $E=\gamma$ and $\lambda=a$. Two identities follow from the two forms of $s$:

$$\frac1s+s=\frac2a,\qquad \frac1s-s=\frac{2\gamma}{a}. \tag{3}$$

Normalization, with $1+s^2=2/(1+\gamma)$, gives $C^2=(1+\gamma)(2a)^{2\gamma+1}/[2\Gamma(2\gamma+1)]$. Then, for $2\gamma-1>0$,

$$\mathcal I_0=-C^2s\int_0^\infty r^{2\gamma-2}e^{-2ar}\,dr=-C^2s\,\Gamma(2\gamma-1)\,(2a)^{1-2\gamma}. \tag{4}$$

Insert $C^2$, use $s(1+\gamma)=a$ and $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$: $\mathcal I_0=-a(2a)^2/[4\gamma(2\gamma-1)]$, so

$$A_0=\frac{1}{\gamma(2\gamma-1)}. \tag{5}$$

For $a\to0$, $A_0\to1$. Then (2) is the Fermi contact formula $\tfrac{2}{3}\mu_0\,2\mu_B\,\mu\,\frac{2I+1}{2I}|\psi(0)|^2$ with $|\psi(0)|^2=a^3/\pi$, since $\mu_0\mu_B\mu_N=\pi\alpha\,m/m_p$ in these units.

**Q.** The denominator of (5) can vanish. Is that a real divergence, and does it really happen at $Z=118$?

**A.** It is real, but 118 is on the convergent side. Cut the integral off below $r=\rho_c$, and set $z=2a\rho_c$, $\varepsilon=2\gamma-1$. One integration by parts, valid for $\varepsilon>-1$, $\varepsilon\ne0$, gives

$$\int_z^\infty t^{\varepsilon-1}e^{-t}dt=\frac1\varepsilon\Big[\int_z^\infty t^{\varepsilon}e^{-t}dt-z^\varepsilon e^{-z}\Big]=\frac{\Gamma(1+\varepsilon)}{\varepsilon}-\frac{z^\varepsilon}{\varepsilon}+O(z^{1+\varepsilon}). \tag{6}$$

For $\varepsilon>0$ the limit $z\to0$ exists and equals $\Gamma(\varepsilon)$. For $\varepsilon<0$ the term $z^{\varepsilon}/|\varepsilon|$ grows without bound. At $\varepsilon=0$ the integrand is $1/t$ near zero; there $C^2s=2a^3$, so the cut-off $A$ gains $2\ln10=4.605$ for each decade by which the cutoff is lowered. The condition $\gamma=\tfrac12$ means $a=\sqrt3/2$, that is

$$Z_c=\frac{\sqrt3}{2\alpha}=118.68 .$$

At $Z=118$, $\gamma=0.5085$ and $A_0=116.3$ is finite; $Z=119$, with $\gamma=0.4959$, is the first integer charge for which the integral fails. The state itself is still normalizable there, since $G^2\sim r^{2\gamma}$. What fails is the first-order matrix element of an $r^{-2}$ operator in a wave function with $g\sim r^{\gamma-1}$.

**Q.** Is that special to 1s?

**A.** It belongs to $|\kappa|=1$. In general $\boldsymbol\sigma\cdot\mathbf p=-i\,\boldsymbol\sigma\cdot\mathbf n\,(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$, and $\boldsymbol\sigma\cdot\mathbf L=-(1+\kappa)$ on the upper spinor and $-(1-\kappa)$ on the lower one, so the terms $G/r$ and $-F/r$ in (1) become $-\kappa G/r$ and $+\kappa F/r$; the $s_{1/2}$ case is $\kappa=-1$. With $G,F\to G_0r^{\gamma_\kappa},F_0r^{\gamma_\kappa}$ the $1/r$ terms give $(\gamma_\kappa+\kappa)G_0=aF_0$ and $(\gamma_\kappa-\kappa)F_0=-aG_0$, so $\gamma_\kappa=\sqrt{\kappa^2-a^2}$, independent of the energy. The radial integrand is again $GF/r^2\propto r^{2\gamma_\kappa-2}$. All $s_{1/2}$ and $p_{1/2}$ states share the threshold $Z_c$. For $|\kappa|\ge2$ and $a<1$, $\gamma_\kappa>\sqrt3$ and the integral converges.

**Q.** The dipole in your model stays a point even when the charge is spread out. Why should the divergence then go away, and how does $R$ enter?

**A.** Write $V=-(a/R)\,u(x)$ with $x=r/R$, $u=1/x$ for $x>1$ and $u$ bounded inside. A bounded potential makes $g$ finite at the origin and $f\propto r$, so $gf$ is integrable: the divergence needs a point dipole and a point charge together. To find the dependence on $R$, assume $R\ll1$ at fixed $a$. For $r$ of order $R$ the potential is of order $a/R$ and the terms $E\pm1$ in (1) are smaller by a factor of order $R/a$; drop them. Then $R$ disappears from the equations written in $x$. Inside,

$$\frac{dg}{dx}=au f,\qquad \frac{df}{dx}=-\frac{2f}{x}-aug,\qquad g(0)=1,\ f(0)=0. \tag{7}$$

For a shell, $u=1$, and $g=j_0(ax)$, $f=-j_1(ax)$ solve (7) by $j_0'=-j_1$ and $j_1'=j_0-2j_1/z$. For a uniform sphere, $u=(3-x^2)/2$, and the series $g=\sum g_kx^{2k}$, $f=\sum f_kx^{2k+1}$ obey $2k\,g_k=a(\tfrac32f_{k-1}-\tfrac12f_{k-2})$ and $(2k+3)f_k=-a(\tfrac32g_k-\tfrac12g_{k-1})$.

Outside, for $R<r\ll1$, the same equations have two power solutions. One is $r^{\gamma}(1,-s)$. The other is $r^{-\gamma}(1,-1/s)$, since $-\gamma=1+aF/G$ gives $F/G=-(1+\gamma)/a$. A point charge keeps only the first; an extended charge mixes in the second:

$$G=C\big[r^\gamma+\eta R^{2\gamma}r^{-\gamma}\big],\qquad F=-C\big[s\,r^\gamma+(\eta/s)R^{2\gamma}r^{-\gamma}\big]. \tag{8}$$

The factor $R^{2\gamma}$ makes $\eta$ a pure number. Inside write $G=CR^\gamma D\,x\,g(x)$ and $F=CR^\gamma D\,x\,f(x)$. Continuity at $x=1$ gives $Dg(1)=1+\eta$ and $Df(1)=-(s+\eta/s)$. Dividing, with $\rho=f(1)/g(1)$, gives $\rho(1+\eta)=-s-\eta/s$, so

$$\eta=-\frac{s(s+\rho)}{1+s\rho},\qquad D=\frac{1+\eta}{g(1)} .$$

Both depend on $a$ and on the shape $u$, and not on $R$.

**Q.** So four pieces change $\mathcal I$. I doubt that they all carry the same power of $R$.

**A.** Take them in turn. The inner region gives $C^2R^{2\gamma}D^2\int x^2gf/(R^2x^2)\,R\,dx=C^2R^{2\gamma-1}D^2J$, with $J=\int_0^1gf\,dx$. Outside, the product from (8) is

$$\frac{GF}{r^2}=-C^2\Big[s\,r^{2\gamma-2}+\eta\Big(s+\frac1s\Big)R^{2\gamma}r^{-2}+\frac{\eta^2}{s}R^{4\gamma}r^{-2\gamma-2}\Big].$$

The first term, with its factor $e^{-2ar}$ restored, is the point integrand cut off at $R$; by (6) it integrates to $\mathcal I_0+C^2sR^{2\gamma-1}/(2\gamma-1)$. The second and third terms fall faster than $1/r$, so their integrals are fixed at the lower limit: by (3) the second gives $-C^2(2\eta/a)R^{2\gamma}R^{-1}$, and the third gives $-C^2(\eta^2/s)R^{4\gamma}R^{-2\gamma-1}/(2\gamma+1)$. The power is the same in all four because each term of $GF$ is of size $C^2R^{2\gamma}$ at $r\sim R$, the weight is $R^{-2}$ and the range is $R$:

$$\mathcal I-\mathcal I_0=C^2s\,R^{2\gamma-1}\Big[\frac{1}{2\gamma-1}+B\Big],\qquad sB=D^2J-\frac{2\eta}{a}-\frac{\eta^2}{s(2\gamma+1)}. \tag{9}$$

Define the Breit–Rosenthal correction by $A=A_0(1-\delta)$, so $\delta=(\mathcal I-\mathcal I_0)/(-\mathcal I_0)$. Divide (9) by (4) and use $(2\gamma-1)\Gamma(2\gamma-1)=\Gamma(2\gamma)$:

$$\delta=b\,(2aR)^{2\gamma-1},\qquad b=\frac{1+(2\gamma-1)B}{\Gamma(2\gamma)}. \tag{10}$$

This is the leading term as $R\to0$ at fixed $Z$ and shape, for $\gamma>\tfrac12$. For other states with $|\kappa|=1$ the same counting gives the same exponent, because the powers $r^{\pm\gamma}$ near the nucleus do not depend on the energy or on the sign of $\kappa$; the coefficient changes. For $\tfrac12<\gamma<1$ the exponent $2\gamma-1$ lies strictly between 0 and 1, so it is not an integer.

**Q.** At small $Z$, $\gamma\to1$ and you predict a correction linear in $R$. But there $a/R$ need not be large against the mass, and you dropped the mass.

**A.** At small $a$ the dropped terms matter less than that comparison suggests. In the equation for $f$ the dropped term is $E-1\simeq-a^2/2$, smaller than $a/R$ by a factor $aR$. In the equation for $g$ the dropped term is $2f$ with $f$ of order $a$, which changes $g$ across the nucleus by a relative amount of order $aR$. So the leading term survives with a relative error set by $aR$, up to a logarithm. To first order in $a$, $g=1$ and (7) gives $x^2f=-a\int_0^xu\,x'^2dx'$. For the sphere $f=-a(x/2-x^3/10)$, so $\rho=-2a/5$ and $J=-a(\tfrac14-\tfrac1{40})=-9a/40$. With $s=a/2$, $\eta=-(a/2)(a/10)=-a^2/20$, $D=1$, and the $\eta^2$ term is of order $a^3$. Then $sB=-9a/40+a/10=-a/8$, $B=-\tfrac14$ and $b=\tfrac34$. For the shell $f=-ax/3$, $\rho=-a/3$, $J=-a/6$, $\eta=-a^2/12$, so $sB=-a/6+a/6=0$ and $b=1$. The mean radius of the charge is $\int_0^1 3x^3dx\,R=\tfrac34R$ for the sphere and $R$ for the shell, so in both cases $\delta\to2a\langle r\rangle$, the Zemach form for a point dipole. The correction is linear in $R$ in this limit and never quadratic.

**Q.** You kept the point-charge values of $E$ and $C$. The energy certainly shifts. Why does that not compete?

**A.** Both change only by a relative amount of order $R^{2\gamma}$, which is one power of $R$ higher than $\delta\propto R^{2\gamma-1}$. The second part derives this.

With the point-charge values of $E$ and $C$ kept, the extended nuclear charge changes the hyperfine splitting by a relative amount whose leading term is $\delta=b\,(2aR)^{2\gamma-1}$ for $\gamma>\tfrac12$, a non-integer power of $R$ that becomes linear as $Z\alpha\to0$. It remains to derive the order of the shifts of $E$ and $C$, to find the form of the next term, to follow the result through $Z_c$, and to compare it with full numerical solutions, including a model of a real ion.
